\section*{Screened interaction and excitons across two coupled polarisable sheets, part 2}

How do charges interact in two parallel, infinitely thin sheets that both polarise? Sheet 1 lies at $z=0$ and sheet 2 at $z=d$, in vacuum. Each responds linearly, statically and locally to the in-plane field only, $\mathbf P_i=\alpha_i\mathbf E_\parallel$, with screening length $r_i=2\pi\alpha_i$, and contains no free carriers. The example has $r_1=4.0$ nm, $r_2=4.5$ nm and $d=0.65$ nm.

Gaussian units are used; for elementary charges, multiplying by $C=1.440$ eV nm gives energies in eV. The in-plane wavevector is $\mathbf q$, and $f(\mathbf q)=\int d^2\rho\,e^{-i\mathbf q\cdot\boldsymbol\rho}f(\boldsymbol\rho)$. A charge layer $\sigma$ at height $z'$ produces the potential
\begin{equation}
\phi(q,z)=\frac{2\pi}{q}\,\sigma\,e^{-q|z-z'|}.
\label{layer}
\end{equation}
With $\phi_i$ the total potential in sheet $i$, the sheet's bound charge therefore produces $-r_iq\,\phi_i$ in its own plane.

For unit charges in different sheets,
\begin{equation}
V_{12}(q)=\frac{2\pi e^{-qd}}{qD},\qquad
D=(1+r_1q)(1+r_2q)-r_1r_2q^2e^{-2qd}.
\label{main}
\end{equation}
The energy is $V_{12}$ for like charges and $-V_{12}$ for an electron and a hole. For two charges in sheet 1,
\begin{equation}
V_{11}(q)=\frac{2\pi}{q}\,\frac{1+r_2q(1-x^2)}{D}.
\label{own}
\end{equation}
With $R=r_1+r_2$,
\begin{equation}
D=1+Rq+r_1r_2q^2(1-x^2).
\label{Dpos}
\end{equation}
Hence $D\ge1$. In these formulas $x=e^{-qd}$; in the uncertainty relation below, $x$ is a coordinate.

Write $V_{12}=(2\pi/q)F$. Separate screenings alone would give $F=t_1t_2e^{-qd}$, with $t_i=1/(1+r_iq)$. A single sheet of length $R+d$ has $F_{\rm K}=1/[1+(R+d)q]$.

A slab of thickness $t$ has the in-plane polarisability of sheet $i$ if its in-plane permittivity is $\varepsilon_\parallel=1+2r_i/t$. Solutions for slabs with $t=10^{-7}$ nm confirmed $V_{12}$ and $V_{11}$.

\section{The potential in real space and the interlayer exciton}

Two thin sheets with screening lengths $r_1=4.0$ nm and $r_2=4.5$ nm lie in vacuum a distance $d=0.65$ nm apart, and $R=r_1+r_2$. Unit charges in different sheets interact through $V_{12}(q)=(2\pi/q)F(q)$, with
\begin{equation}
F=\frac{e^{-qd}}{D},\qquad D=(1+r_1q)(1+r_2q)-r_1r_2q^2e^{-2qd}.
\label{restate}
\end{equation}
At small $q$, $F=1-(R+d)q+c_2q^2+\dots$ with $c_2=R^2+Rd+d^2/2=78.0\ \mathrm{nm^2}$. Energies follow on multiplying by $C=e^2/4\pi\varepsilon_0=1.440$ eV nm.

The interaction at in-plane separation $\rho$ is the inverse Fourier transform. The integral over the direction of $\mathbf q$ gives $2\pi J_0(q\rho)$, where $J_0$ is the Bessel function of order zero, and the factor $q$ from the area element cancels the $1/q$ of the Coulomb interaction:
\begin{equation}
V_{12}(\rho)=\int\frac{d^2q}{(2\pi)^2}\,e^{i\mathbf q\cdot\boldsymbol\rho}\,\frac{2\pi}{q}F(q)
=\int_0^\infty F(q)\,J_0(q\rho)\,dq .
\label{real}
\end{equation}
Without polarisation $F=e^{-qd}$, and the result must be the Coulomb potential between points a distance $\sqrt{\rho^2+d^2}$ apart. This supplies the integral
\begin{equation}
I(s)=\int_0^\infty e^{-sq}J_0(q\rho)\,dq=\frac1{\sqrt{\rho^2+s^2}},
\end{equation}
which also gives the behaviour at large distance. There $J_0(q\rho)$ oscillates rapidly, and the smooth function $F$ matters through its expansion about $q=0$. Each power of $q$ is produced by differentiating $I$ with respect to $-s$, after which $s$ is taken to zero:
\begin{align}
\int_0^\infty q\,e^{-sq}J_0\,dq&=-I'(s)=\frac{s}{(\rho^2+s^2)^{3/2}}\to0,\\
\int_0^\infty q^2e^{-sq}J_0\,dq&=I''(s)=-\frac1{(\rho^2+s^2)^{3/2}}+\frac{3s^2}{(\rho^2+s^2)^{5/2}}\to-\frac1{\rho^3}.
\end{align}
Hence
\begin{equation}
V_{12}(\rho)\simeq\frac1\rho-\frac{c_2}{\rho^3},\qquad \rho\gg R+d .
\label{tail}
\end{equation}
The leading term is the unscreened Coulomb law, so no dielectric constant can describe the pair of sheets at all distances. The correction is of third order in $1/\rho$ because the linear term of $F$ does not contribute. At $\rho=200$ nm, the coefficient extracted from the integral (\ref{real}) agreed with $c_2$ within the 5 per cent allowed for higher terms.

At short distance the potential is finite. Because $D\ge1$, $F$ never exceeds $e^{-qd}$, and $V_{12}(0)$ cannot exceed $1/d$. The integral gives
\begin{center}
\begin{tabular}{ccc}
$\rho$ (nm) & $CV_{12}$ (eV) & $C/\sqrt{\rho^2+d^2}$ (eV)\\
0 & 0.287 & 2.215\\
1 & 0.271 & 1.207\\
2 & 0.243 & 0.685\\
5 & 0.173 & 0.286\\
10 & 0.112 & 0.144\\
30 & 0.045 & 0.048
\end{tabular}
\end{center}
Screening lowers the potential by a factor of nearly eight at the origin and by 6 per cent at 30 nm. Even 30 nm is not yet in the range of (\ref{tail}), whose correction would be $1.440\times78.0/30^3=0.0042$ eV, while the actual reduction is $0.0028$ eV. The screened potential is also much flatter: it falls by 15 per cent over the first 2 nm, the unscreened one by 69 per cent.

An electron in one sheet and a hole in the other are attracted by this potential and can form an interlayer exciton. Take isotropic parabolic bands with masses $m_e$ and $m_h$, carriers that stay in their sheets, and a total momentum of zero. The two momenta are then opposite, and the kinetic energy is $p^2/2m_e+p^2/2m_h=p^2/2\mu$ with $1/\mu=1/m_e+1/m_h$. The relative motion obeys
\begin{equation}
\left[-\frac{\hbar^2}{2\mu}\nabla_\parallel^2-C\,V_{12}(\rho)\right]\psi(\rho)=E\psi(\rho),
\label{schr}
\end{equation}
and the binding energy is $E_b=-E$ for the lowest state. This is an effective-mass model with static screening. It omits exchange between electron and hole. For a reduced mass of $0.25$ free-electron masses, $\hbar^2/2\mu=0.0381/0.25=0.152\ \mathrm{eV\,nm^2}$.

The ground state can be expanded in Gaussians, $\psi=\sum_ic_ie^{-a_i\rho^2}$, and the potential then enters directly through $F(q)$. With $s=a_i+a_j$, the overlap of two Gaussians is
\begin{equation}
S_{ij}=\int e^{-s\rho^2}d^2\rho=\frac\pi s .
\end{equation}
Differentiating with respect to $-s$ gives $\int\rho^2e^{-s\rho^2}d^2\rho=\pi/s^2$. The gradient of $e^{-a\rho^2}$ is $-2a\boldsymbol\rho\,e^{-a\rho^2}$, and an integration by parts turns $-\nabla_\parallel^2$ into a product of gradients, so
\begin{equation}
T_{ij}=\frac{\hbar^2}{2\mu}\,4a_ia_j\int\rho^2e^{-s\rho^2}d^2\rho
=\frac{\hbar^2}{2\mu}\,\frac{4\pi a_ia_j}{s^2}.
\end{equation}
For the potential, insert (\ref{real}) and integrate over the plane first. The Fourier transform of $e^{-s\rho^2}$ is $(\pi/s)e^{-q^2/4s}$, as completing the square shows, and therefore
\begin{equation}
U_{ij}=-C\,\frac\pi s\int_0^\infty F(q)\,e^{-q^2/4s}\,dq .
\end{equation}
Making the energy stationary with respect to the coefficients leads to the matrix problem $(T+U)c=ESc$. Fourteen Gaussians with exponents from $10^{-3}$ to $10\ \mathrm{nm^{-2}}$ give $E_b=0.215$ eV. Solving (\ref{schr}) on a radial grid of 800 points with a spacing of $0.04$ nm, with the potential taken from (\ref{real}), also gives $0.215$ eV.

The root-mean-square separation in the plane is $2.44$ nm and the root-mean-square wavevector is $0.415\ \mathrm{nm^{-1}}$. The kinetic energy is thus $0.152\times0.415^2=0.026$ eV, and the mean potential energy is $-0.215-0.026=-0.241$ eV, close to the value of $-CV_{12}$ at 2 nm. The product of the two root-mean-square values is $1.01$. For an isotropic state in two dimensions it cannot be less than $1$: the uncertainty relation requires $\langle x^2\rangle\langle k_x^2\rangle\ge1/4$, and each of $\langle\rho^2\rangle$ and $\langle k^2\rangle$ is twice its $x$ part. A Gaussian attains the bound, and the exciton comes within about 1 per cent of it, in keeping with a potential that is flat and rounded at its centre.

With the same mass and distance but no polarisation, the binding energy would be $1.33$ eV, six times larger. Two simpler forms of the screening can be compared at fixed $r_1$, $r_2$, $d$ and mass. Dropping the term $r_1r_2q^2(1-e^{-2qd})$ from $D$, which leaves $F=e^{-qd}/(1+Rq)$, gives $0.248$ eV, 15 per cent above the full result. A single sheet of length $R+d$ gives $0.306$ eV, 42 per cent above it. Both forms exceed the true $F$ at every $q>0$, so they overestimate the attraction in any state whose density has a non-negative Fourier transform, a Gaussian for instance. The single-sheet form errs more because it is the larger of the two at every $q>0$: its denominator $1+(R+d)q$ is less than $e^{qd}(1+Rq)$. Its potential also has no finite depth at $\rho=0$, since its $F$ falls only as $1/q$. At large distance the order is reversed: the coefficient of $-1/\rho^3$ is then $(R+d)^2$, which exceeds $c_2$, and the single-sheet potential is slightly the weaker.

The surroundings are the first omission to examine. Let the half-spaces outside the pair be filled with a medium of permittivity $\kappa$, touching the sheets, while the gap stays empty. The potential outside sheet $i$ still decays as $e^{-q|z-z_i|}$, but the normal displacement just outside it is $\kappa q\phi_i$ instead of $q\phi_i$. The fields inside are unchanged if the medium is replaced by vacuum and a charge $-(\kappa-1)q\phi_i/4\pi$ in the sheet. In its own plane this charge produces the potential $-\tfrac12(\kappa-1)\phi_i$, so $r_iq$ is replaced everywhere by
\begin{equation}
s_i=r_iq+\frac{\kappa-1}{2}.
\end{equation}
As $q\to0$ both $s_i$ tend to $(\kappa-1)/2$, and
\begin{equation}
D\to(1+s_1)(1+s_2)-s_1s_2=1+s_1+s_2=\kappa .
\end{equation}
Distant charges then interact as if they were embedded in the medium, as expected, since nearly all their field lines run through it. For $\kappa=4$ the binding energy falls from $0.215$ to $0.069$ eV.

Free carriers also add a charge proportional to the potential in their sheet. In a dilute gas of density $n$ at temperature $T$, a potential energy $u$ changes the local density by $-nu/k_BT$ to first order. The induced charge produces in its own plane the potential $-(q_s/q)\phi_1$, with
\begin{equation}
q_s=\frac{2\pi Cn}{k_BT},
\end{equation}
so that $r_1q$ becomes $r_1q+q_s/q$. As $q\to0$ this gives $F\to q/q_s$, so in this description the $1/\rho$ tail of the interaction disappears, whereas the outer medium only divides it by $\kappa$. For $n=10^{11}\ \mathrm{cm^{-2}}=10^{-3}\ \mathrm{nm^{-2}}$ in sheet 1 at 300 K, where $k_BT=0.0259$ eV, one finds $q_s=0.35\ \mathrm{nm^{-1}}$ and a binding energy of $0.078$ eV. The gas is dilute: for a carrier mass of $0.5$ and twofold degeneracy, $n$ is $0.02$ of the density of states times $k_BT$. The static formula, however, lets the carriers follow the relative motion completely. A carrier of thermal speed $v=\sqrt{k_BT/m}$ crosses the length $1/k$ at a rate whose energy equivalent is $\hbar kv$. At the wavevector of the exciton without free carriers this is $0.026$ eV. The same measure for the relative motion, whose speed is about $\hbar k/\mu$, is $\hbar^2k^2/\mu=0.052$ eV, twice as large. The carriers can therefore follow only in part. The linear formula itself also fails here. It requires $|u|\ll k_BT$ and many carriers within a screening length, whereas the area $\pi/q_s^2$ holds on average only $0.03$ carriers, and at 2 nm from a unit charge in sheet 1 the formula gives a density change of nearly seven times $n$. The value $0.078$ eV thus shows what linear static screening would do; it is not a prediction for this density.

Real layers have a thickness and respond to fields along $z$. Replace the sheets by touching slabs $0.65$ nm thick, with the same in-plane polarisabilities, a normal permittivity of 7 and the charges at their midplanes. The binding energy then rises to $0.274$ eV, 28 per cent above the sheet value. More polarisable matter has here strengthened the attraction. Slabs of the same thickness with a normal permittivity of 1 give only $0.223$ eV, so most of the rise comes from the normal permittivity and little from the thickness alone. When the normal permittivity is larger, a given normal displacement causes a smaller potential drop between the midplanes. The outer halves of the slabs work the other way: a normal permittivity of 7 only between the midplanes gives $0.301$ eV, and only outside them $0.209$ eV. The rise is the net result of the two.

Other corrections are smaller for these parameters. A reduced mass 20 per cent larger raises the binding energy to $0.219$ eV. The finite speed of the electronic polarisation is not treated here. As a rough test of sensitivity, not a derived correction, dividing $r_1$ and $r_2$ by $1+(E_b/E_g)^2$ with a gap $E_g=2.0$ eV gives $0.216$ eV. For a lattice constant of $0.33$ nm, the exciton's wavevector times this length is $0.14$; if the first correction to a local polarisability is quadratic in this product, with a coefficient of order one, it is about 2 per cent. Tunnelling with an amplitude $\tau=0.02$ eV between levels offset by $\Delta=0.3$ eV shifts each level of a free carrier by $\sqrt{\Delta^2/4+\tau^2}-\Delta/2=1.3$ meV. In the exciton the effect is larger. If the electron joins the hole in sheet 1, the attraction is $V_{11}$ and the binding energy is $0.48$ eV for the same reduced mass. An electron offset of $0.3$ eV then leaves this state only $0.04$ eV above the interlayer exciton, and the coupling lowers the interlayer exciton by about 6 meV. For an offset below about $0.26$ eV the pair within one sheet has the lower energy, and the interlayer exciton is no longer the ground state.

At 300 K the binding energy is $8.3\,k_BT$, yet some pairs are dissociated. For ideal dilute gases in two dimensions each density is proportional to its mass, its degeneracy and a Boltzmann factor. If the exciton's degeneracy is the product of those of its carriers, the degeneracies cancel, and the ionised fraction $f$ at a pair density $n$ obeys
\begin{equation}
\frac{f^2n}{1-f}=\frac{\mu k_BT}{2\pi\hbar^2}\,e^{-E_b/k_BT}.
\end{equation}
At $n=10^{11}\ \mathrm{cm^{-2}}$ this gives $f=0.06$, counting only the lowest exciton state and keeping the binding energy of an isolated pair. Excited states, the first of which is bound by $0.16$ eV, lower $f$ further. Because of the $1/\rho$ tail their series is infinite and the sum needs a cutoff: counting the states bound by more than $2k_BT$ gives $f=0.045$, and by more than $k_BT$ gives $0.044$. An in-plane field also pulls the pair apart. The binding energy divided by $e$ times the radius, $0.215\ \mathrm{V}/2.44\ \mathrm{nm}=0.088\ \mathrm{V/nm}$ or $0.9$ MV/cm, is a poor guide here, because the potential is so flat. Its steepest slope, near $\rho=1.7$ nm, is $0.028$ eV/nm, so above $0.28$ MV/cm the total potential has no minimum left. Already at about $0.1$ MV/cm the top of the barrier falls to the level of the undisturbed exciton. Since the exciton can decay by tunnelling in still weaker fields, even this is not a safe operating limit.

The parameters are round numbers in the regime of semiconducting transition-metal dichalcogenide heterobilayers, where screening lengths of a few nanometres, layer distances of $0.6$ to $0.7$ nm and reduced masses of about $0.2$ are roughly typical; none of the chosen values is far from these. For the chosen values and a pair suspended in vacuum, the model gives a binding energy of $0.21$ eV with thin sheets and $0.27$ eV with touching slabs of normal permittivity 7. Changing both screening lengths by 20 per cent in either direction widens this range to $0.19$ to $0.32$ eV, so the screening lengths matter about as much as the treatment of thickness. The assumption of vacuum no longer holds when the layers rest on an oxide or are enclosed in boron nitride. With $\kappa=4$ on both sides, a rough value for enclosure, the sheet model gives $0.07$ eV and the touching slabs of normal permittivity 7 give $0.11$ eV, which are $2.7$ and $4.4\,k_BT$ at room temperature. An oxide of permittivity $3.9$ touching sheet 1 only, with vacuum on the other side, gives $0.11$ and $0.16$ eV. The treatment of thickness thus changes the binding energy by a larger factor here than in vacuum, though by a smaller amount in electronvolts. The dielectric surroundings have to be known before the model can predict a binding energy for a particular device, and free carriers at the density considered above need a treatment beyond linear screening. The numerical output below lists many, though not all, of the values used here.

\section*{Numbers as computed}
\begin{verbatim}
Screening lengths r1, r2: 4.00, 4.50 nm
Sheet distance d: 0.65 nm; reduced mass: 0.25 m_e
e^2/(4 pi eps0): 1.43996 eV nm
hbar^2/(2 m_e): 0.038100 eV nm^2
Largest relative error, thin slabs, V12: 1.5e-06
Largest relative error, thin slabs, V11: 1.8e-06
At q = 0.5 /nm: exp(-qd) = 0.7225
  1 + r1 q = 3.000, 1 + r2 q = 3.250
  r1 r2 q^2 exp(-2qd) = 2.3492, D = 7.4008
  V12 = 1.7666 eV nm^2
  V11 = 5.0744 eV nm^2
q (1/nm) | F | exp(-qd) alone | product of two screenings
  0.05 | 0.67797 | 0.96802 | 0.65852
  0.20 | 0.30651 | 0.87810 | 0.25675
  1.00 | 0.02311 | 0.52205 | 0.01898
  3.00 | 0.00077 | 0.14227 | 0.00075
R + d: 9.15 nm; q^2 coefficient: 77.99 nm^2
rho (nm) | screened V12 (eV) | unscreened (eV)
  0 | 0.2872 | 2.2153
  1 | 0.2712 | 1.2073
  2 | 0.2434 | 0.6847
  5 | 0.1733 | 0.2856
  10 | 0.1120 | 0.1437
  30 | 0.0452 | 0.0480
Exciton binding energy: 0.2147 eV
  same, radial grid: 0.2147 eV
Exciton rms radius: 2.437 nm
Exciton rms wavevector: 0.415 1/nm
Binding, no sheet screening: 1.3310 eV
Binding, r1 r2 term of D dropped: 0.2478 eV
Binding, single sheet of length R + d: 0.3055 eV
Neglected effects:
Slabs 0.65 nm thick, normal eps 7: 0.2741 eV
Outer media with eps 4: 0.0690 eV
Free carriers 1e+11 /cm2 in sheet 1, static: 0.0783 eV
  inverse screening length: 0.350 1/nm
Reduced mass 20 % larger: 0.2194 eV
Frequency-softened r, gap 2.0 eV: 0.2164 eV
Nonlocality, k_rms times 0.33 nm: 0.137
Tunnelling 0.02 eV, offset 0.3 eV: shift 1.33 meV
kT at 300 K: 0.02585 eV; binding/kT: 8.31
Ionised fraction at 1e+11 pairs/cm2: 0.0561
Degeneracy n/(g kT), mass 0.5 m_e: 0.0185
In-plane field scale, binding/(e radius): 0.881 MV/cm
\end{verbatim}
